# Energy of a charged hafnia vacancy beneath a high-work-function gate

## The decision that depends on the energy

A calculation of the flat-band voltage of a hafnia gate stack must treat the positive charge of oxygen vacancies either as a small fixed input or as a quantity that responds to the gate metal. The energy of making one charged vacancy guides the choice. If it is positive and many times $kT$, few vacancies form in equilibrium. If it is near zero or negative, their density must be found together with the potential they create.

These notes find that energy in the limit of an isolated vacancy far from the gate with flat bands, and then its first electrostatic correction. A positive energy is a cost.

## Leading order

The oxygen atom that leaves hafnia oxidises silicon, and the two electrons it leaves behind enter the gate:

$$\mathrm{O(HfO_2)}+\tfrac12\mathrm{Si}\;\to\;V^{2+}+\tfrac12\mathrm{SiO_2}+2e^-(\text{gate}).$$

One oxygen atom makes half a formula unit of SiO$_2$, which uses half a silicon atom. Charge balance requires two electrons.

Let $E_0$ be the formation energy of the neutral vacancy referred to half an oxygen molecule, and let $h>0$ be the energy released per oxygen atom when O$_2$ oxidises silicon. In total energies,

$$E_0=E(V^0)+\tfrac12E(\mathrm{O_2})-E(\text{host}),$$
$$-h=\tfrac12E(\mathrm{SiO_2})-\tfrac12E(\mathrm{Si})-\tfrac12E(\mathrm{O_2}).$$

In the sum the oxygen molecule cancels:

$$E_0-h=E(V^0)-E(\text{host})+\tfrac12E(\mathrm{SiO_2})-\tfrac12E(\mathrm{Si}).$$

This is the cost of a neutral vacancy whose oxygen ends in silica. No oxygen gas takes part.

For the electrons, take the vacuum level as zero. The gate Fermi energy is $-\Phi$, where $\Phi$ is the effective work function at the hafnia interface. With electron affinity $\chi$, the hafnia conduction band lies at $-\chi$. The thermodynamic (2+/0) level, defined per electron by $\varepsilon=[E(V^0)-E(V^{2+})]/2$, lies a depth $d$ below the band, so $\varepsilon=-(\chi+d)$. Moving two electrons to the gate changes the energy by

$$-2\varepsilon+2(-\Phi)=2(\chi+d)-2\Phi=-2(\Phi-\chi-d).$$

Hence

$$\boxed{\Delta E=E_0-h-2(\Phi-\chi-d)}$$

Charging lowers the energy if $\Phi>\chi+d$. Setting $\Delta E=0$ gives the work function at which the charged vacancy costs nothing:

$$\Phi^*=\chi+d+\tfrac12(E_0-h).$$

## Which electron level belongs in the formula

The lattice relaxes when the electrons leave, and $\varepsilon$ contains that relaxation. A model with $n$ electrons and one lattice coordinate $Q$ shows how much this matters:

$$E(n,Q)=n(e_0-gQ)+U\delta_{n,2}+\tfrac12KQ^2.$$

Here $e_0$ is the bare level, $g$ the coupling, $K$ the stiffness and $U$ the electron repulsion. The minimum condition $-ng+KQ=0$ gives $Q_n=ng/K$, and substitution gives

$$E_n=ne_0+U\delta_{n,2}-\frac{n^2g^2}{2K},\qquad \varepsilon=\frac{E_2-E_0^{\rm el}}2=e_0+\frac U2-\frac{g^2}{K},$$

where $E_0^{\rm el}=0$ is the model energy at $n=0$. If both electrons leave while the lattice stays at $Q_2=2g/K$, the energy later released is $R=\tfrac12KQ_2^2=2g^2/K$.

The level for removing the first electron at fixed $Q_2$ is

$$v=E(2,Q_2)-E(1,Q_2)=e_0-\frac{2g^2}{K}+U=\varepsilon+\frac U2-\frac R2.$$

Using $v$ for both electrons in place of $\varepsilon$ changes the result by $-2(v-\varepsilon)=R-U$. For the illustrative values $R=1.0$ eV and $U=0.4$ eV, this error is $+0.6$ eV.

The same model gives the cost of the singly charged state. Let $C_0=E_0-h$ and $C_2=\Delta E$ be the costs of the neutral and 2+ states. For the 1+ state, $C_1=C_0+E_1-E_2-\Phi$. The average of the outer states is $(C_0+C_2)/2=C_0-\varepsilon-\Phi$. Therefore

$$C_1-\frac{C_0+C_2}{2}=E_1-E_2+\varepsilon=E_1-\frac{E_2}{2}=-\frac U2+\frac{g^2}{2K}=\frac R4-\frac U2.$$

This is $+0.05$ eV here. With these values the 1+ state lies above the average of its neighbours, so it is never the lowest of the three, and the stable state changes directly from neutral to 2+ at $\Phi=\chi+d$. This requires $R>2U$, and it is a statement about energies. The 1+ state has two spin orientations, worth $-kT\ln2=-0.076$ eV at 1273 K, which exceeds the 0.05 eV margin. At that temperature the 1+ state is therefore the most populated of the three close to $\Phi=\chi+d$. If $R<2U$, the 1+ state is the lowest over a range of $\Phi$ around $\chi+d$.

## Numbers at leading order

The inputs are rough typical values: $E_0=6.3$, $h=4.7$, $\chi=2.4$, $d=2.0$ and $\Phi=5.0$, all in eV. Then

$$\Delta E=(6.3-4.7)-2(5.0-2.4-2.0)=1.6-1.2=0.4\ \text{eV},$$

or 39 kJ/mol. Silicon oxidation pays most of the cost of removing oxygen, and the gate pays most of the remainder. The threshold is $\Phi^*=4.4+0.8=5.2$ eV.

With the other inputs fixed, a low-work-function gate at 4.1 eV gives 2.2 eV for the 2+ state. The neutral vacancy costs 1.6 eV and is then preferred. In this limit the gate gives no help, and the result is set by the neutral cost.

The inputs do not settle the sign at 5.0 eV. Take independent normal uncertainties of 0.3, 0.1, 0.1, 0.2 and 0.3 eV for $E_0,h,\Phi,\chi,d$, chosen for illustration. The last three enter $\Delta E$ with a factor of two, so

$$\sigma^2=0.3^2+0.1^2+4(0.1^2+0.2^2+0.3^2)=0.66\ \text{eV}^2,$$

and $\sigma=0.8$ eV. The probability of a negative $\Delta E$ is about 31%. With these spreads, $\Phi$, $\chi$ and $d$ contribute 0.56 of the 0.66 eV$^2$, and the level depth $d$ alone gives 0.36. Independence suits inputs from separate sources. If $E_0$ and $d$ come from the same calculation, an error in $E(V^0)$ cancels between them.

## First correction: attraction to the gate

Put the vacancy, of charge $qe$ with $q=2$, at distance $z$ from the metal in a medium of relative permittivity $\epsilon$. The electrons in the gate screen it as an image charge $-qe$ at distance $2z$. The attractive force at distance $z'$ is $q^2e^2/[4\pi\epsilon_0\epsilon(2z')^2]$. Bringing the vacancy in from far away changes the energy by

$$W=-\int_z^\infty\frac{q^2e^2}{16\pi\epsilon_0\epsilon z'^2}\,dz'=-\frac{q^2e^2}{16\pi\epsilon_0\epsilon z}.$$

Thus, for an isolated vacancy with flat bands,

$$\Delta E(z)=\Delta E-\frac Az,\qquad A=\frac{q^2e^2}{16\pi\epsilon_0\epsilon}.$$

For $\epsilon=20$, $A=0.072$ eV nm. At $z=1$ nm the correction is $-0.07$ eV, or 18% of the leading 0.4 eV. The expansion is not uniform in $\Phi$: as $\Phi\to\Phi^*$ the leading term vanishes, and the correction decides the sign however small it is. The continuum form also fails when $z$ approaches an atomic spacing. The silica interface on the far side is left out of $A$.

## First correction: bands that are not flat

Let the stack have 3 nm of hafnia on the gate side and 1 nm of silica ($\epsilon=3.9$) next to silicon. Take the potential $\phi$ as zero at the gate and $V$ at the silicon surface. Other vacancies, with areal density $N$ at the same depth $z$, are smeared into a sheet, and $S=qeN/\epsilon_0$. Define

$$a=\frac{z}{\epsilon_{\rm h}},\qquad s=\frac{t_{\rm h}}{\epsilon_{\rm h}}+\frac{t_{\rm i}}{\epsilon_{\rm i}},$$

where h and i denote hafnia and silica, and $t$ is thickness. Without other charge, $\epsilon\,d\phi/dx$ is constant on each side of the sheet. Call it $G$ on the gate side. Gauss's law makes it $G-S$ beyond the sheet. Adding the potential changes,

$$V=aG+(s-a)(G-S)=sG-(s-a)S,$$

so $G=[V+(s-a)S]/s$ and

$$\phi(z)=aG=V\frac as+S\frac{a(s-a)}s.$$

A positive $\phi$ lowers the vacancy level by $e\phi$, so each electron gains less on entering the gate. The cost of one more vacancy rises by $2e\phi$.

At $z=1$ nm, $a=0.05$ nm and $s=0.15+0.256=0.406$ nm. For n-type silicon with a work function of 4.2 eV, the largest built-in voltage is $V=5.0-4.2=0.8$ V. It gives $\phi=0.8\times0.05/0.406=0.098$ V and a cost of 0.20 eV. This is an upper estimate, and a generous one, because band bending in silicon takes much of the voltage. A work function of 4.2 eV at 300 K corresponds to doping near $10^{17}$ cm$^{-3}$. A Poisson–Boltzmann treatment of such silicon under this stack leaves only about 0.07 V across the insulators, and the cost is about 0.02 eV. At 1273 K the same silicon is nearly intrinsic, its work function is roughly 4.4 to 4.6 eV, about 0.3 to 0.4 V falls across the insulators, and the cost is 0.07 to 0.10 eV. The upper estimate is kept below for simplicity.

For a lone vacancy, the two corrections vary with position as $-0.072/z+0.197z$ in eV, with $z$ in nm. With the upper estimate they cancel at $z=\sqrt{0.072/0.197}=0.6$ nm. With band bending included, the point moves to about 0.9 to 1.0 nm at 1273 K and about 2 nm at 300 K. The sum rises with $z$ throughout the hafnia, so these terms favour vacancies near the gate.

They also move the threshold. If the whole of $V=(\Phi-\Phi_{\rm Si})/e$ falls across the insulators, the slope of the energy with $\Phi$ is $-2(1-a/s)=-1.75$. At $\Phi=5.0$ eV the corrected energy is $0.40-0.07+0.20=0.53$ eV. Under that assumption the zero lies $0.53/1.75=0.3$ eV higher, near 5.3 eV instead of 5.2 eV. With band bending in silicon doped near $10^{17}$ cm$^{-3}$ the shift is much smaller. The zero is near 5.22 to 5.24 eV at 1273 K, and near 5.17 eV at 300 K, where the image term wins.

With $N=10^{13}$ cm$^{-2}$, the sheet adds 0.159 V, and one more vacancy costs a further 0.32 eV. This is the mean-field value for randomly placed vacancies; it is smaller if they avoid one another. With screening by the gate alone, a square lattice at this density gives about 40% of the mean-field value. The charge thus opposes its own growth.

## Temperature and the dilute limit

At an anneal temperature the free energy matters. If $n$ vacancies occupy $M$ sites, the number of arrangements is $M!/[n!(M-n)!]$. Adding one vacancy multiplies it by $(M-n)/(n+1)$, which tends to $(1-x)/x$ for large $n$, with $x=n/M$. The free energy changes by

$$F_{\rm conf}=-kT\ln\frac{1-x}{x}.$$

For one oxygen layer with roughly $10^{15}$ sites per cm$^2$, the assumed density gives $x=1\%$. At 1273 K, $kT=0.110$ eV and $F_{\rm conf}=-0.50$ eV. This term diverges as $x\to0$ at fixed temperature, so the dilute limit of the energy is not the dilute limit of the free energy.

The moved oxygen atom also vibrates differently. A classical oscillator of frequency $\omega$ has free energy $kT\ln(\hbar\omega/kT)$, so three of them change by $3kT\ln(\omega_{\rm i}/\omega_{\rm h})$. Rough mean quanta of 50 meV in hafnia and 70 meV in silica give $+0.11$ eV. The half silicon atom that enters silica and the atoms around the vacancy also vibrate differently. Those changes are left out here and may be of similar size.

The sized corrections add up to

$$-0.072+0.197+0.317-0.504+0.111=0.049\ \text{eV},$$

and the free energy of one more vacancy is about 0.45 eV. The small sum comes from cancellation between larger terms at this density and temperature; it does not show that each may be ignored. Since the result is positive, $10^{13}$ cm$^{-2}$ exceeds the equilibrium density for these inputs.

Equilibrium requires the free energy of one more vacancy to vanish. The terms independent of density sum to 0.64 eV, and the sheet term is 0.32 eV times $N/10^{13}$ cm$^{-2}$. At $x=0.0018$, the positive terms are $0.64+0.06=0.70$ eV, and $kT\ln[(1-x)/x]$ is 0.69 eV, equal within rounding. If only this layer holds vacancies, the density is therefore about $2\times10^{12}$ cm$^{-2}$. This uses the upper estimate of 0.197 eV for the built-in field. With band bending in silicon at 1273 K included, the free energy at $10^{13}$ cm$^{-2}$ falls to about 0.33 to 0.36 eV, and the density rises to about $3\times10^{12}$ cm$^{-2}$. It is not a prediction, because the 0.8 eV uncertainty in $\Delta E$ is more than seven times $kT$.

## Comparison with a real stack

A metal with an effective work function near 5 eV on a few nanometres of hafnia, with a thin silica layer beneath, resembles the gate stack of a p-channel transistor. The layer thicknesses and permittivities used here are ordinary for such a stack, though 1 nm of silica is thick for a strongly scaled one. The field between gate and vacancies, 2.6 MV/cm at the assumed density, is below a rough hafnia breakdown field of 5 MV/cm.

Real stacks break the flat-band assumption. For a lone vacancy at 1 nm this would move the energy by 0.20 eV if 0.8 V fell across the insulators. With band bending in moderately doped silicon it is about 0.1 eV or less, and a gate bias changes that voltage. They may also fail to reach equilibrium: oxygen must migrate to silicon, and neither its barriers nor interface strain is included. If the metal is deposited after the hottest anneal, 1273 K is the wrong temperature for this reaction. At 700 K and the same site fraction, the configurational term shrinks to $-0.50\times700/1273=-0.28$ eV.

The electrical consequence follows from the same potential. At flat band in silicon the field beyond the sheet vanishes, so $G=S$ and the silicon surface is at $V=aS$ relative to the gate. For $10^{13}$ cm$^{-2}$, $S=3.6$ V/nm and $aS=0.18$ V: the vacancies shift the flat-band voltage by $-0.18$ V. At $2\times10^{12}$ cm$^{-2}$ the shift is about $-0.04$ V. Both values count one oxygen layer at 1 nm. When the other layers fill too, the total shift can be several times the equilibrium value for one layer, and the density in this layer is lower. If the anneal brings the vacancies close to equilibrium, their density should be solved together with the potential whenever the cost they impose on one another is not small compared with $kT$. In the single layer treated here, that cost is 0.06 eV at $2\times10^{12}$ cm$^{-2}$, about half of $kT$ at 1273 K in mean field, and nearer a third of $kT$ once the vacancies' mutual avoidance is allowed for. At a lower anneal temperature the equilibrium density and this feedback can be much smaller. Because $\Delta E$ is uncertain, the result should be reported over the range of level alignments. The main inputs and results are collected in the numerical output below.

## Computed results

```
Neutral vacancy formation energy E0: 6.30 eV
Silicon oxidation gain per O, h: 4.70 eV
Gate work function: 5.00 eV
Hafnia electron affinity: 2.40 eV
Depth of (2+/0) level below conduction band: 2.00 eV
Depth of (2+/0) level below vacuum: 4.40 eV
Neutral cost after silicon oxidation: 1.60 eV
Gain per electron: 0.60 eV
Gain for two electrons: 1.20 eV
NET ENERGY per 2+ vacancy: 0.40 eV
NET ENERGY per mole: 39 kJ/mol
Direct total-energy result: 0.400 eV
Work function for zero net energy: 5.20 eV
Net 2+ energy, gate 4.1 eV: 2.20 eV
Net 2+ energy, gate 4.4 eV: 1.60 eV
Net 2+ energy, gate 5.0 eV: 0.40 eV
Net 2+ energy, gate 5.2 eV: 0.00 eV
Model repulsion U: 0.40 eV
Model relaxation energy R: 1.00 eV
First vertical removal level below vacuum: 4.70 eV
Net energy if vertical level is misused: 1.00 eV
Cost of 1+ state in model: 1.05 eV
Spreads of E0, h, Phi, chi, d: 0.3, 0.1, 0.1, 0.2, 0.3 eV
Standard uncertainty of net energy: 0.81 eV
Probability of negative net energy: 31 %
Vacancy distance from gate: 1.0 nm
Hafnia, silica thickness: 3.0, 1.0 nm
Hafnia, silica relative permittivity: 20.0, 3.9
Image attraction: -0.072 eV
n-type silicon work function: 4.20 eV
Built-in voltage across stack, upper estimate: 0.80 V
Built-in potential at vacancy: 0.098 V
Built-in field cost: 0.197 eV
Assumed vacancy density: 1.0e+13 cm^-2
Mean-field potential of other vacancies: 0.159 V
Mean-field cost of one more vacancy: 0.317 eV
Hafnia field between gate and vacancies: 2.6 MV/cm
Anneal temperature: 1273 K; kT: 0.110 eV
Oxygen sites in layer: 1.0e+15 cm^-2
Vacant site fraction: 1.0 %
Configurational free energy: -0.504 eV
Oxygen quanta, hafnia and silica: 50, 70 meV
Vibrational free-energy change: 0.111 eV
Sum of sized corrections: 0.049 eV
Net free energy with these corrections: 0.45 eV
```
